**Conduction–heavy-hole overlap in Auger-1: inferring the gap and the Kane parameter**

**Model and conventions.** A long-wave HgCdTe model has gap Eg > 0, isotropic bands, infinite spin–orbit splitting and no free-electron or remote-band terms. Its heavy-hole band is therefore flat. Energies start at the valence edge; P = (ħ/m0)|⟨S|pₓ|X⟩|. A conduction electron at k has kinetic energy ε, and θ is the angle between k and the heavy-hole wavevector k′. F is |⟨u_c,k|u_hh,k′⟩|² summed over the heavy-hole doublet.

**Statement.**

(1) ε(ε + Eg) = 2P²k²/3

(2) F = (3/4) sin²θ · ε/(Eg + 2ε)

(3) For k → 0, F → P²|k × k′|²/(2k′²Eg²)

Readings of ε and F at θ = 90° give

(4) Eg = ε[3/(4F) − 2], P = √[3ε(ε + Eg)/2]/k

For independent standard errors σ_ε and σ_F, with k and θ free of error, to first order:

(5) σ(Eg)² = (Eg σ_ε/ε)² + [(Eg + 2ε)σ_F/F]²

(6) [σ(P)/P]² = (σ_ε/ε)² + [(Eg + 2ε)σ_F/(2(Eg + ε)F)]²

**Data.** These values, made for the exercise and rounded, stand for the output of a band calculation at k = 0.05 nm⁻¹ and θ = 90°:

ε = 10.9 ± 0.1 meV
F = 0.067 ± 0.001

**Inference.** Equations (4)–(6) give

Eg = 100 ± 2.0 meV
P = 0.852 ± 0.010 eV nm

**Proof of (1)–(3).** Take the spin axis along k. The state |3/2, 1/2⟩ has Z↑ weight 2/3, so it couples to S↑ with strength √(2/3)Pk. The two-level secular equation is E(E − Eg) = 2P²k²/3; E = Eg + ε gives (1). The valence weight of the upper state is ε/(Eg + 2ε).

Heavy holes at k′ have angular momentum ±3/2 along n = k′/k′. Their projector is (Jₙ² − 1/4)/2, whose expectation value in |3/2, 1/2⟩ is (3/4) sin²θ. The product is (2), and the opposite spin gives the same F. Inserting ε → 2P²k²/(3Eg) gives (3). This agrees with first-order perturbation theory, in which each zone-centre valence-edge state v contributes ħ²|k·p_cv|²/(m0²Eg²).

**Proof of (4)–(6).** Solving (2) for Eg and (1) for P gives (4). Differentiation gives

∂Eg/∂ε = Eg/ε, ∂Eg/∂F = −(Eg + 2ε)/F
∂ln P/∂ln ε = 1, ∂ln P/∂ln F = −(Eg + 2ε)/[2(Eg + ε)]

Adding the independent contributions in quadrature gives (5) and (6).

**Consequence for Auger-1.** Two cold electrons leave a hot electron at k₂′ = k₁ + k₂ − k′ and fill a heavy-hole state at k′. As kT/Eg → 0, k₁ and k₂ tend to zero, while energy conservation keeps k₂′ finite. Thus k′ → −k₂′, with all directions equally likely. At threshold k₁ = 0, so F vanishes.

For Boltzmann electrons, (1) gives the mean square of k₁ perpendicular to k′ as 3Eg kT/(2P²). With (3),

(7) ⟨F⟩ = 3kT/(4Eg)

The other factors of the direct Coulomb term tend to constants. Relative to a fixed overlap, its rate prefactor therefore gains one power of kT. At 77 K the inferred gap gives ⟨F⟩ = 0.0497 ± 0.0010, to leading order in kT/Eg.

If the heavy holes are given an isotropic kinetic energy that rises with k′, the threshold minimises the kinetic energy W of the two cold electrons and the hole, subject to ε(k₂′) = Eg + W. With a Lagrange multiplier λ, (1 + λ)∇W = λ∇ε(k₂′). Since k₂′ ≠ 0, 1 + λ cannot vanish; every wavevector is then parallel or antiparallel to k₂′, and F again vanishes.